# The Nielsen-Martin stress theorem: stress from a single ground state: test program

```python
"""Stress theorem  Omega*sigma_ab = dE/d eps_ab = -(2 T_ab + U_ab), Hartree units.
Tests: (0) symbolic strain derivatives of the Coulomb kernel, FFT quadrature of a
strained wave function; (A) exact diagonalization of two electrons and two point
ions in a strained triclinic cell; (B) two electrons in a strained anisotropic
harmonic container with a fixed basis. Energies of strained systems are found by
new diagonalizations and differentiated numerically."""
import numpy as np
import sympy as sp
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import LinearOperator, eigsh
from scipy.special import erfc
from scipy.linalg import eigh
from scipy.constants import physical_constants as pc
from numpy.polynomial.legendre import Legendre, leggauss

GPA = pc["Hartree energy"][0] / pc["Bohr radius"][0]**3 / 1e9
I3 = np.eye(3)

def show(label, t, unit="Ha", nd=6):
    v = [t[0, 0], t[1, 1], t[2, 2], t[1, 2], t[0, 2], t[0, 1]]
    print(f"{label} [{unit}]: " + " ".join(f"{x:.{nd}f}" for x in v))

def triples(n):
    k = np.arange(-n, n + 1)
    return np.array(np.meshgrid(k, k, k, indexing="ij")).reshape(3, -1).T

# ---------- 0a. symbolic derivatives of 1/r and 1/(Omega G^2) ----------
h = sp.symbols("h")
x = sp.Matrix(sp.symbols("x y z", positive=True))
x2 = x.dot(x)
for a in range(3):
    for b in range(3):
        S = sp.eye(3)
        S[a, b] += h
        y = S * x
        d1 = sp.diff(1 / sp.sqrt(y.dot(y)), h).subs(h, 0)
        assert sp.simplify(d1 + x[a] * x[b] / x2**sp.Rational(3, 2)) == 0
        g = S.inv().T * x
        d2 = sp.diff(1 / (S.det() * g.dot(g)), h).subs(h, 0)
        assert sp.simplify(d2 + (int(a == b) - 2 * x[a] * x[b] / x2) / x2) == 0

# ---------- 0b. norm and kinetic energy of a finitely strained function ----------
n, L = 64, 18.0
ax = (np.arange(n) - n // 2) * L / n
X = np.array(np.meshgrid(ax, ax, ax, indexing="ij"))
kx = 2 * np.pi * np.fft.fftfreq(n, L / n)
K = np.array(np.meshgrid(kx, kx, kx, indexing="ij"))
M = np.array([[1.0, 0.2, 0.0], [0.2, 1.3, -0.1], [0.0, -0.1, 1.1]])

def norm_and_T(S):
    r = np.einsum("ab,bijk->aijk", np.linalg.inv(S), X)
    quad = np.einsum("aijk,ab,bijk->ijk", r, M, r)
    f = (1 + 0.3 * r[0] * r[1] + 0.2 * r[2]) * np.exp(-quad / 2) / np.sqrt(np.linalg.det(S))
    w = np.abs(np.fft.fftn(f))**2
    T = np.array([[0.5 * (K[a] * K[b] * w).sum() / w.sum() for b in range(3)] for a in range(3)])
    return (f**2).sum() * (L / n)**3, T

Sfin = I3 + np.array([[0.10, 0.05, 0.0], [-0.03, -0.08, 0.07], [0.02, 0.0, 0.05]])
N0, T0 = norm_and_T(I3)
N1, T1 = norm_and_T(Sfin)
Si = np.linalg.inv(Sfin)
Tpred = np.sum(Si @ Si.T * T0)
assert abs(N1 / N0 - 1) < 1e-9 and abs(np.trace(T1) - Tpred) < 1e-9
print(f"0: norm ratio {N1/N0:.10f}; T strained FFT {np.trace(T1):.8f}, formula {Tpred:.8f} Ha")

# ---------- A. periodic two-electron crystal ----------
NR, NG = triples(5), triples(9)
NG = NG[np.any(NG != 0, axis=1)]

def ewald(A, frac, q, eta=0.5):
    """Energy and virial tensor -dE/d eps of point charges plus neutralizing background."""
    vol = np.linalg.det(A)
    E, U = 0.0, np.zeros((3, 3))
    for i in range(len(q)):
        for j in range(len(q)):
            R = (NR + frac[i] - frac[j]) @ A
            r = np.linalg.norm(R, axis=1)
            R, r = R[r > 1e-9], r[r > 1e-9]
            c = 0.5 * q[i] * q[j]
            E += c * np.sum(erfc(eta * r) / r)
            w = erfc(eta * r) / r**3 + 2 * eta / np.sqrt(np.pi) * np.exp(-(eta * r)**2) / r**2
            U += c * (R.T * w) @ R
    G = NG @ (2 * np.pi * np.linalg.inv(A).T)
    G2 = (G**2).sum(1)
    S2 = np.abs(np.exp(2j * np.pi * NG @ frac.T) @ q)**2
    t = 2 * np.pi / vol * S2 * np.exp(-G2 / (4 * eta**2)) / G2
    bg = -np.pi * q.sum()**2 / (2 * vol * eta**2)
    E += t.sum() + bg - eta / np.sqrt(np.pi) * (q**2).sum()
    U += (t.sum() + bg) * I3 - 2 * (G.T * (t * (1 / G2 + 1 / (4 * eta**2)))) @ G
    return E, U

def constant_part(A, s, eta=0.5):
    Ei, Ui = ewald(A, np.array([s, -s]), np.ones(2), eta)       # ion-ion
    Es, Us = ewald(A, np.zeros((1, 3)), np.ones(1), eta)        # xi/2 per electron
    return Ei + 2 * Es, Ui + 2 * Us

def make_basis(A, ecut):
    m = triples(6)
    G = m @ (2 * np.pi * np.linalg.inv(A).T)
    m = m[(G**2).sum(1) / 2 <= ecut]
    N, o = len(m), 3 * np.abs(m).max()
    lut = -np.ones((2 * o + 1,) * 3, dtype=int)
    lut[tuple((m + o).T)] = np.arange(N)
    # (i,j) -> (k,l) with conserved total momentum
    t = m[None, :, None, :] + m[None, None, :, :] - m[:, None, None, :] + o
    l = lut[t[..., 0], t[..., 1], t[..., 2]]
    k, i, j = np.nonzero(l >= 0)
    return m, k * N + l[k, i, j], i * N + j, k * N + i

def ground(A, s, basis, v0=None, tensors=False):
    m, rows, cols, pair = basis
    N, vol = len(m), np.linalg.det(A)
    G = m @ (2 * np.pi * np.linalg.inv(A).T)
    q = G[:, None, :] - G[None, :, :]
    q2 = (q**2).sum(2) + np.eye(N)
    v = 4 * np.pi / (vol * q2) * (1 - np.eye(N))
    vei = -2 * v * np.cos(2 * np.pi * (m[:, None, :] - m[None, :, :]) @ s)
    h1 = np.diag((G**2).sum(1) / 2) + vei
    W = coo_matrix((v.ravel()[pair], (rows, cols)), shape=(N * N, N * N)).tocsr()
    def apply(c):
        c = c.ravel()
        C = c.reshape(N, N)
        return (h1 @ C + C @ h1).ravel() + W @ c
    if v0 is None:
        u = np.linalg.eigh(h1)[1][:, 0]
        v0 = np.outer(u, u).ravel()
    e, c = eigsh(LinearOperator((N * N, N * N), matvec=apply, dtype=float),
                 k=1, which="SA", v0=v0, tol=1e-12)
    Ec, Uc = constant_part(A, s)
    E, c = e[0] + Ec, c[:, 0]
    if not tensors:
        return E
    C = c.reshape(N, N)
    assert np.abs(C - C.T).max() < 1e-8          # symmetric in space: singlet
    gam = 2 * C @ C.T
    T = 0.5 * (G.T * np.diag(gam)) @ G
    ker = I3 - 2 * q[..., :, None] * q[..., None, :] / q2[..., None, None]
    Uei = np.einsum("ki,kiab->ab", gam * vei, ker)
    wp = np.bincount(pair, c[rows] * c[cols], N * N).reshape(N, N)
    Uee = np.einsum("ki,kiab->ab", wp * v, ker)
    return E, c, T, Uei, Uee, Ec, Uc

A0 = np.array([[6.2, 0, 0], [0.9, 6.6, 0], [0.5, -0.7, 6.0]])
bond = 1.4 * np.array([1, 2, 2]) / 3
s0 = (bond / 2) @ np.linalg.inv(A0)
vol = np.linalg.det(A0)
Ea, Ua = constant_part(A0, s0, 0.35)
Eb, Ub = constant_part(A0, s0, 0.7)
assert abs(Ea - Eb) < 1e-10 and np.abs(Ua - Ub).max() < 1e-10
assert abs(np.trace(Ua) - Ea) < 1e-10
basis = make_basis(A0, 4.0)
E, c0, T, Uei, Uee, Ec, Uc = ground(A0, s0, basis, tensors=True)
U = Uei + Uee + Uc
formula = -(2 * T + U)
d = 1e-4
fd = np.zeros((3, 3))
for a in range(3):
    for b in range(3):
        e = np.zeros((3, 3))
        e[a, b] = d
        fd[a, b] = (ground(A0 @ (I3 + e).T, s0, basis, c0)
                    - ground(A0 @ (I3 - e).T, s0, basis, c0)) / (2 * d)
assert np.abs(fd - formula).max() < 1e-6         # O(d^2) difference error
assert np.abs(fd - fd.T).max() < 1e-6
Pfd = -(ground(A0 * (1 + d)**(1 / 3), s0, basis, c0)
        - ground(A0 * (1 - d)**(1 / 3), s0, basis, c0)) / (2 * d * vol)
Ttot = np.trace(T)
Utot = E - Ttot
assert abs(np.trace(U) - Utot) < 1e-9
assert abs(3 * Pfd * vol - (2 * Ttot + Utot)) < 1e-6
dbond = (ground(A0, s0 * (1 + d), basis, c0) - ground(A0, s0 * (1 - d), basis, c0)) / (2 * d)
small = make_basis(A0, 2.5)
Es, _, Ts = ground(A0, s0, small, tensors=True)[:3]
print(f"1 Ha/bohr^3 = {GPA:.2f} GPa")
print("A: lattice vectors [bohr]:", A0.tolist())
print(f"A: Omega = {vol:.3f} bohr^3; bond 1.4 bohr along (1,2,2)/3; step d = {d:g}")
print(f"A: cutoff 4.0 Ha, {len(basis[0])} plane waves, dimension {len(c0)}")
print(f"A: E = {E:.7f} Ha, T = {Ttot:.7f} Ha, U = E-T = {Utot:.7f} Ha")
print(f"A: U_ei = {np.trace(Uei):.7f}, U_ee = {np.trace(Uee):.7f}, U_const = {Ec:.7f} Ha")
print("A: tensor order xx yy zz yz xz xy")
show("T_ab", T); show("Uei_ab", Uei); show("Uee_ab", Uee); show("Uconst_ab", Uc)
show("U_ab", U); show("-(2T+U)_ab", formula); show("dE/deps FD", fd)
show("sigma", formula / vol * GPA, "GPa", 3)
print(f"A: max|FD-formula| = {np.abs(fd-formula).max():.1e} Ha, "
      f"max|FD-FD^T| = {np.abs(fd-fd.T).max():.1e} Ha")
print(f"A: 2T+U = {2*Ttot+Utot:.7f} Ha, 3 P Omega (FD) = {3*Pfd*vol:.7f} Ha")
print(f"A: P = {Pfd:.5e} Ha/bohr^3 = {Pfd*GPA:.3f} GPa")
print(f"A: bond derivative d*dE/dd at fixed cell = {dbond:.6f} Ha")
print(f"A: cutoff 2.5 Ha, {len(small[0])} waves: E = {Es:.7f} Ha, T = {np.trace(Ts):.7f} Ha, "
      f"P = {(Es+np.trace(Ts))/(3*vol)*GPA:.3f} GPa")

# ---------- B. two electrons in a harmonic container, fixed basis ----------
Rmax, nr, ls = 14.0, 40, list(range(0, 21, 2))
xg, wg = leggauss(60)
r, wr = Rmax * (xg + 1) / 2, wg * Rmax / 2
phi = np.array([Legendre.basis(k + 1)(xg) - Legendre.basis(k - 1)(xg) for k in range(1, nr + 1)])
dphi = np.array([(2 * k + 1) * Legendre.basis(k)(xg) * 2 / Rmax for k in range(1, nr + 1)])
mu, wm = leggauss(40)
th = np.array([np.sqrt(l + 0.5) * Legendre.basis(l)(mu) for l in ls])
dth = np.array([np.sqrt(l + 0.5) * Legendre.basis(l).deriv()(mu) for l in ls])
rad = {p: (phi * wr * r**p) @ phi.T for p in (-2, -1, 0, 2)}
Il = np.eye(len(ls))
Sov = np.kron(Il, rad[0])
H0 = (np.kron(Il, (dphi * wr) @ dphi.T + rad[-1])
      + np.kron(np.diag([l * (l + 1.0) for l in ls]), rad[-2]))
R2, Z2 = np.kron(Il, rad[2]), np.kron((th * wm * mu**2) @ th.T, rad[2])

def trap(wp, wz):
    H = H0 + wp**2 / 4 * (R2 - Z2) + wz**2 / 4 * Z2
    c = eigh(H, Sov, subset_by_index=[0, 0])[1][:, 0]
    c = c / np.sqrt(c @ Sov @ c)
    return c @ H @ c + wp + wz / 2, c            # Rayleigh quotient + centre of mass

def deriv(f, d=1e-3):
    return (8 * (f(d) - f(-d)) - (f(2 * d) - f(-2 * d))) / (12 * d)

Eiso = trap(0.5, 0.5)[0]
assert abs(Eiso - 2) < 1e-8
wp, wz = 0.5, 0.8
EB, c = trap(wp, wz)
c = c.reshape(len(ls), nr)
u, du = c @ phi, c @ dphi
F, Fr, Fm = u.T @ th, du.T @ th, u.T @ dth       # F = r*psi on the (r, mu) grid
rr, w2 = r[:, None], wr[:, None] * wm
rad_d = Fr - F / rr
Tzz = np.sum(w2 * (mu * rad_d + (1 - mu**2) * Fm / rr)**2) + wz / 4
Txx = 0.5 * np.sum(w2 * (1 - mu**2) * (rad_d - mu * Fm / rr)**2) + wp / 4
Uzz = np.sum(w2 * F**2 * mu**2 / rr)
Uxx = 0.5 * np.sum(w2 * F**2 * (1 - mu**2) / rr)
Wzz = wz**2 / 2 * np.sum(w2 * F**2 * (rr * mu)**2) + wz / 2
Wxx = wp**2 / 4 * np.sum(w2 * F**2 * rr**2 * (1 - mu**2)) + wp / 2
TB, UB, WB = 2 * Txx + Tzz, 2 * Uxx + Uzz, 2 * Wxx + Wzz
fzz = deriv(lambda e: trap(wp, wz / (1 + e))[0])
fxx = deriv(lambda e: trap(wp / (1 + e), wz)[0]) / 2
fiso = deriv(lambda e: trap(wp / (1 + e), wz / (1 + e))[0])
assert abs(EB - (TB + UB + WB / 2)) < 1e-8
assert abs(fzz + 2 * Tzz + Uzz) < 1e-6 and abs(fxx + 2 * Txx + Uxx) < 1e-6
assert abs(Wzz - 2 * Tzz - Uzz) < 1e-6 and abs(Wxx - 2 * Txx - Uxx) < 1e-6
assert abs(-fiso - (2 * TB + UB)) < 1e-6
print(f"B: basis {nr} radial x l = 0,2,..,{ls[-1]}, Rmax = {Rmax} bohr")
print(f"B: isotropic omega = 0.5 Ha: E = {Eiso:.10f} Ha")
print(f"B: omega_perp = {wp} Ha, omega_z = {wz} Ha: E = {EB:.7f} Ha")
print(f"B: centre of mass E = {wp+wz/2:.4f}, T_xx = {wp/4:.4f}, T_zz = {wz/4:.4f} Ha")
print(f"B: T = {TB:.7f}, U = {UB:.7f}, E_wall = {WB/2:.7f} Ha")
print(f"B: T_xx = {Txx:.7f}, U_xx = {Uxx:.7f}, W_xx = {Wxx:.7f} Ha")
print(f"B: T_zz = {Tzz:.7f}, U_zz = {Uzz:.7f}, W_zz = {Wzz:.7f} Ha")
print(f"B: xx: -(2T+U) = {-(2*Txx+Uxx):.7f}, dE/deps FD = {fxx:.7f} Ha")
print(f"B: zz: -(2T+U) = {-(2*Tzz+Uzz):.7f}, dE/deps FD = {fzz:.7f} Ha")
print(f"B: 2T+U = {2*TB+UB:.7f} Ha, 3 P Omega = -dE/dh (FD) = {-fiso:.7f} Ha")
print("ALL CHECKS PASSED")
```

It prints:

```
0: norm ratio 1.0000000000; T strained FFT 0.87617098, formula 0.87617098 Ha
1 Ha/bohr^3 = 29421.02 GPa
A: lattice vectors [bohr]: [[6.2, 0.0, 0.0], [0.9, 6.6, 0.0], [0.5, -0.7, 6.0]]
A: Omega = 245.520 bohr^3; bond 1.4 bohr along (1,2,2)/3; step d = 0.0001
A: cutoff 4.0 Ha, 91 plane waves, dimension 8281
A: E = -1.1806997 Ha, T = 0.6797252 Ha, U = E-T = -1.8604249 Ha
A: U_ei = -1.3354582, U_ee = 0.1048641, U_const = -0.6298308 Ha
A: tensor order xx yy zz yz xz xy
T_ab [Ha]: 0.243387 0.225178 0.211160 -0.025553 -0.017927 -0.017281
Uei_ab [Ha]: -0.382847 -0.420893 -0.531718 -0.092302 -0.077765 -0.077446
Uee_ab [Ha]: 0.031744 0.026110 0.047010 0.002166 0.006162 0.006456
Uconst_ab [Ha]: -0.355314 -0.188107 -0.086409 0.272861 0.162938 0.163937
U_ab [Ha]: -0.706417 -0.582890 -0.571117 0.182725 0.091335 0.092948
-(2T+U)_ab [Ha]: 0.219644 0.132534 0.148796 -0.131618 -0.055481 -0.058386
dE/deps FD [Ha]: 0.219644 0.132534 0.148796 -0.131618 -0.055481 -0.058386
sigma [GPa]: 26.320 15.882 17.830 -15.772 -6.648 -6.997
A: max|FD-formula| = 3.2e-09 Ha, max|FD-FD^T| = 3.8e-10 Ha
A: 2T+U = -0.5009744 Ha, 3 P Omega (FD) = -0.5009744 Ha
A: P = -6.80154e-04 Ha/bohr^3 = -20.011 GPa
A: bond derivative d*dE/dd at fixed cell = -0.204046 Ha
A: cutoff 2.5 Ha, 43 waves: E = -1.1112417 Ha, T = 0.5500374 Ha, P = -22.417 GPa
B: basis 40 radial x l = 0,2,..,20, Rmax = 14.0 bohr
B: isotropic omega = 0.5 Ha: E = 2.0000000000 Ha
B: omega_perp = 0.5 Ha, omega_z = 0.8 Ha: E = 2.3381626 Ha
B: centre of mass E = 0.9000, T_xx = 0.1250, T_zz = 0.2000 Ha
B: T = 0.8087893, U = 0.4803893, E_wall = 1.0489840 Ha
B: T_xx = 0.2178640, U_xx = 0.1776124, W_xx = 0.6133404 Ha
B: T_zz = 0.3730613, U_zz = 0.1251645, W_zz = 0.8712871 Ha
B: xx: -(2T+U) = -0.6133404, dE/deps FD = -0.6133404 Ha
B: zz: -(2T+U) = -0.8712871, dE/deps FD = -0.8712871 Ha
B: 2T+U = 2.0979679 Ha, 3 P Omega = -dE/dh (FD) = 2.0979679 Ha
ALL CHECKS PASSED
```
